# Bulk Modulus of a Solid with Dilute Spherical Pores: test program

```python
"""Bulk modulus of an elastic solid with dilute, empty spherical pores.

Result under test: K_eff/K = 1 - c*phi + O(phi^2), with
c = 3(1-nu)/(2(1-2nu)).  K, G: matrix bulk and shear moduli; nu: Poisson
ratio; phi: pore volume fraction; S: applied mean tension.  The concentric
shell has K_eff/K = (1-phi)/(1+q*phi), q = 3K/(4G).
Moduli are in GPa and lengths in nm, so surface moduli are in N/m.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import solveh_banded
from scipy.constants import atm


def moduli(young, nu):
    return young / (3 * (1 - 2 * nu)), young / (2 * (1 + nu))


def slope_formula(nu):
    return 3 * (1 - nu) / (2 * (1 - 2 * nu))


def shell_formula(K, G, phi):
    return K * (1 - phi) / (1 + 3 * K * phi / (4 * G))


def inclusion_slope(K, G, K_inner):
    return (K - K_inner) * (K + 4 * G / 3) / (K * (K_inner + 4 * G / 3))


def radial_fem(K, G, phi, wall_stiffness=0.0, n=3000):
    """Minimise elastic energy of a shell of inner radius 1 under S = 1.

    Returns K_eff and the hoop stress at the inner wall.
    """
    b = phi ** (-1 / 3)
    r = np.geomspace(1, b, n + 1)
    h = np.diff(r)
    lam = K - 2 * G / 3
    band = np.zeros((2, n + 1))
    for g in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        x = r[:-1] + h * (1 + g) / 2
        weight = h / 2 * x**2
        shape = ((1 - g) / 2, (1 + g) / 2)
        grad = (-1 / h, 1 / h)
        div = [grad[i] + 2 * shape[i] / x for i in range(2)]

        def entry(i, j):
            return weight * (lam * div[i] * div[j] + 2 * G * (
                grad[i] * grad[j] + 2 * shape[i] * shape[j] / x**2))

        band[1, :-1] += entry(0, 0)
        band[1, 1:] += entry(1, 1)
        band[0, 1:] += entry(0, 1)
    band[1, 0] += wall_stiffness
    load = np.zeros(n + 1)
    load[-1] = b**2
    u = solveh_banded(band, load)
    radial_strain = (u[1] - u[0]) / h[0]
    hoop = lam * (radial_strain + 2 * u[0]) + 2 * G * u[0]
    return b / (3 * u[-1]), hoop


def numerical_slope(K, G, wall_stiffness=0.0):
    """Initial fractional loss of K_eff, extrapolated to zero porosity."""
    p = 5e-4
    d1 = (1 - radial_fem(K, G, p, wall_stiffness)[0] / K) / p
    d2 = (1 - radial_fem(K, G, 2 * p, wall_stiffness)[0] / K) / (2 * p)
    return 2 * d1 - d2


COS_NODES, COS_WEIGHTS = leg.leggauss(1000)


def spheroid_slope(K, G, aspect):
    """Volume strain of an isolated spheroidal hole, in units of S/K.

    Uses the direction integral of the elastic Green function.
    """
    angle = 2 * np.pi * (np.arange(8) + 0.5) / 8
    c = np.repeat(COS_NODES, 8)
    w = np.repeat(COS_WEIGHTS, 8) / 16
    t = np.tile(angle, len(COS_NODES))
    sn = np.sqrt(1 - c**2)
    n = np.array([sn * np.cos(t), sn * np.sin(t), c / aspect])
    n /= np.sqrt((n**2).sum(axis=0))
    T2 = (n * w) @ n.T
    pairs = (n[:, None, :] * n[None, :, :]).reshape(9, -1)
    T4 = ((pairs * w) @ pairs.T).reshape(3, 3, 3, 3)
    I = np.eye(3)
    lam = K - 2 * G / 3
    P = (np.einsum('ik,jl->ijkl', I, T2) + np.einsum('jk,il->ijkl', I, T2)
         + np.einsum('il,jk->ijkl', I, T2)
         + np.einsum('jl,ik->ijkl', I, T2)) / (4 * G)
    P -= (lam + G) / (lam + 2 * G) * T4 / G
    C = lam * np.einsum('ij,kl->ijkl', I, I) + G * (
        np.einsum('ik,jl->ijkl', I, I) + np.einsum('il,jk->ijkl', I, I))
    system = np.eye(9) - P.reshape(9, 9) @ C.reshape(9, 9)
    strain = np.linalg.solve(system, I.reshape(9) / 3)
    return np.trace(strain.reshape(3, 3))


def offcentre_pore(K, G, phi, shift, ns=16, nc=14):
    """Axisymmetric Ritz solution: sphere of radius 1 with a shifted pore.

    Returns total and pore volume strains, both in units of S/K.
    """
    a = phi ** (1 / 3)
    xs, ws = leg.leggauss(30)
    xc, wc = leg.leggauss(30)

    def basis(x, n):
        return leg.legvander(x, n - 1), leg.legval(
            x, leg.legder(np.eye(n))).T

    Ps, dPs = basis(xs, ns)
    Pc, dPc = basis(xc, nc)
    s = np.repeat((xs + 1) / 2, 30)
    c = np.tile(xc, 30)
    sn = np.sqrt(1 - c**2)
    R = a + (1 - a) * s
    rho = R * sn
    rho_s, rho_c = (1 - a) * sn, -R * c / sn
    z_s, z_c = (1 - a) * c - shift, R
    jac = rho_s * z_c - rho_c * z_s
    assert jac.min() > 0
    f, fs, fc = np.kron(Ps, Pc), np.kron(2 * dPs, Pc), np.kron(Ps, dPc)

    def col(v):
        return v[:, None]

    g, gs = col(sn) * f, col(sn) * fs
    gc = col(sn) * fc - col(c / sn) * f

    def d_rho(vs, vc):
        return (vs * col(z_c) - vc * col(z_s)) / col(jac)

    def d_z(vs, vc):
        return (vc * col(rho_s) - vs * col(rho_c)) / col(jac)

    zero = np.zeros_like(f)
    e_rr = np.hstack([d_rho(gs, gc), zero])
    e_tt = np.hstack([g / col(rho), zero])
    e_zz = np.hstack([zero, d_z(fs, fc)])
    shear = np.hstack([d_z(gs, gc), d_rho(fs, fc)])
    w = col(np.repeat(ws / 2, 30) * np.tile(wc, 30) * rho * jac)
    trace = e_rr + e_tt + e_zz
    stiff = (K - 2 * G / 3) * trace.T @ (w * trace) + G * shear.T @ (w * shear)
    for e in (e_rr, e_tt, e_zz):
        stiff += 2 * G * e.T @ (w * e)

    def swept_volume(end, radius):
        ends = leg.legvander(np.array([end]), ns - 1)[0]
        return radius**2 * np.concatenate([
            np.kron(ends, (wc * (1 - xc**2)) @ Pc),
            np.kron(ends, (wc * xc) @ Pc)])

    outer, inner = swept_volume(1.0, 1.0), swept_volume(-1.0, a)
    q = np.linalg.lstsq(stiff, outer, rcond=None)[0]
    return K * (outer @ q) / (2 / 3), K * (inner @ q) / (2 * a**3 / 3)


# Shell formula and its initial slope against energy minimisation.
shell_error = slope_error = 0.0
for nu_test in (0.0, 0.15, 0.25, 0.40, 0.45):
    Kt, Gt = moduli(12.0, nu_test)
    for phi_test in (0.01, 0.05, 0.25, 0.60):
        found = radial_fem(Kt, Gt, phi_test)[0]
        shell_error = max(shell_error,
                          abs(found / shell_formula(Kt, Gt, phi_test) - 1))
    slope_error = max(slope_error, abs(
        numerical_slope(Kt, Gt) / slope_formula(nu_test) - 1))
    assert abs(spheroid_slope(Kt, Gt, 1.0) / slope_formula(nu_test) - 1) < 1e-9
assert shell_error < 1e-5
assert slope_error < 1e-3

# Example inputs: round values in the rough regime of a porous interlayer film.
young, nu = 12.0, 0.25
pore_radius, thickness = 1.0, 200.0
tension = 0.050
surface_modulus = 1.0
aspect = 0.5
K, G = moduli(young, nu)
c0 = slope_formula(nu)
q0 = 3 * K / (4 * G)

# Wall stress of a nearly isolated pore; residual porosity is 0.001.
hoop_factor = radial_fem(K, G, 1e-3)[1]
assert abs(hoop_factor - 1.5) < 5e-3

# Flat-pore limit, extrapolated from two small aspect ratios.
flat = 2 * 0.01 * spheroid_slope(K, G, 0.01) - 0.02 * spheroid_slope(K, G, 0.02)
crack = 4 * (1 - nu**2) / (3 * np.pi * (1 - 2 * nu))
assert abs(flat / crack - 1) < 0.01
oblate = spheroid_slope(K, G, aspect)

# A shifted pore: exact averaging identity and vanishing boundary correction.
shifted = []
for p in (0.001, 0.008):
    total, pore = offcentre_pore(K, G, p, 0.4)
    assert abs(total - 1 - p * pore) < 1e-8
    shifted.append((total - 1) / p)
deviation = [value / c0 - 1 for value in shifted]
assert abs(deviation[0]) < 0.02
assert 5 < deviation[1] / deviation[0] < 12

# Elastic pore surface, using its area energy in the numerical calculation.
K_surface = 4 * surface_modulus / (3 * pore_radius)
surface_slope = inclusion_slope(K, G, K_surface)
surface_numeric = numerical_slope(K, G, 4 * surface_modulus / pore_radius)
assert abs(surface_numeric / surface_slope - 1) < 1e-3
gas_slope = inclusion_slope(K, G, atm / 1e9)

print(f"matrix Young modulus: {young:.1f} GPa")
print(f"matrix Poisson ratio: {nu:.2f}")
print(f"matrix bulk modulus K: {K:.3f} GPa")
print(f"matrix shear modulus G: {G:.3f} GPa")
print(f"q = 3K/(4G): {q0:.4f}")
print(f"slope magnitude c, formula: {c0:.4f}")
print(f"c, radial energy calculation: {numerical_slope(K, G):.4f}")
print(f"c, Green-function integral: {spheroid_slope(K, G, 1.0):.4f}")
for value in (0.0, 0.25, 0.40, 0.45):
    print(f"c at Poisson ratio {value:.2f}: {slope_formula(value):.3f}")
for p in (0.05, 0.25):
    linear, shell = K * (1 - c0 * p), shell_formula(K, G, p)
    print(f"porosity: {100*p:.0f} %")
    print(f"  linear K_eff: {linear:.3f} GPa")
    print(f"  shell K_eff: {shell:.3f} GPa")
    print(f"  shell K_eff, energy calc.: {radial_fem(K, G, p)[0]:.3f} GPa")
    print(f"  linear minus shell: {100*(linear/shell-1):.2f} %")
print(f"largest relative shell-test error: {shell_error:.1e}")
print(f"largest relative slope-test error: {slope_error:.1e}")
print("shifted pore: centre offset 0.4 of outer radius")
for p, value, dev in zip((0.001, 0.008), shifted, deviation):
    print(f"  porosity {100*p:.1f} %: compliance slope {value:.4f}")
    print(f"    deviation from c: {100*dev:.3f} %")
print(f"mean tension S: {1000*tension:.0f} MPa")
print(f"isolated-pore volume strain: {100*c0*tension/K:.3f} %")
print(f"wall hoop strain: {100*c0*tension/(3*K):.3f} %")
print(f"hoop stress / S, numerical: {hoop_factor:.3f}")
print(f"wall hoop stress, 3S/2: {1500*tension:.1f} MPa")
print(f"oblate pore aspect ratio: {aspect:.2f}")
print(f"c for oblate pores: {oblate:.4f}")
print(f"change of c from shape: {100*(oblate/c0-1):.1f} %")
print(f"pore radius: {pore_radius:.1f} nm")
print(f"assumed surface modulus kappa: {surface_modulus:.1f} N/m")
print(f"surface-equivalent K_i: {K_surface:.3f} GPa")
print(f"c with surface elasticity: {surface_slope:.4f}")
print(f"change of c from surface: {100*(surface_slope/c0-1):.1f} %")
print(f"gas pressure: {atm/1000:.3f} kPa")
print(f"change of c from gas: {100*(gas_slope/c0-1):.4f} %")
print(f"film thickness: {thickness:.0f} nm")
print(f"film within 2 radii of a face: {400*pore_radius/thickness:.1f} %")
print("done: every assertion held")
```

Running it gives:

```
matrix Young modulus: 12.0 GPa
matrix Poisson ratio: 0.25
matrix bulk modulus K: 8.000 GPa
matrix shear modulus G: 4.800 GPa
q = 3K/(4G): 1.2500
slope magnitude c, formula: 2.2500
c, radial energy calculation: 2.2500
c, Green-function integral: 2.2500
c at Poisson ratio 0.00: 1.500
c at Poisson ratio 0.25: 2.250
c at Poisson ratio 0.40: 4.500
c at Poisson ratio 0.45: 8.250
porosity: 5 %
  linear K_eff: 7.100 GPa
  shell K_eff: 7.153 GPa
  shell K_eff, energy calc.: 7.153 GPa
  linear minus shell: -0.74 %
porosity: 25 %
  linear K_eff: 3.500 GPa
  shell K_eff: 4.571 GPa
  shell K_eff, energy calc.: 4.571 GPa
  linear minus shell: -23.44 %
largest relative shell-test error: 8.1e-08
largest relative slope-test error: 2.8e-05
shifted pore: centre offset 0.4 of outer radius
  porosity 0.1 %: compliance slope 2.2549
    deviation from c: 0.216 %
  porosity 0.8 %: compliance slope 2.2898
    deviation from c: 1.769 %
mean tension S: 50 MPa
isolated-pore volume strain: 1.406 %
wall hoop strain: 0.469 %
hoop stress / S, numerical: 1.502
wall hoop stress, 3S/2: 75.0 MPa
oblate pore aspect ratio: 0.50
c for oblate pores: 2.5230
change of c from shape: 12.1 %
pore radius: 1.0 nm
assumed surface modulus kappa: 1.0 N/m
surface-equivalent K_i: 1.333 GPa
c with surface elasticity: 1.5517
change of c from surface: -31.0 %
gas pressure: 101.325 kPa
change of c from gas: -0.0028 %
film thickness: 200 nm
film within 2 radii of a face: 2.0 %
done: every assertion held
```
